# Wigner Tunnelling Correction for a Proton Transfer in Silicon Nitride Etching: a program that tests the result

```python
"""Wigner tunnelling correction for an assumed nitride-bridge proton transfer.

Result under test: kappa_W = 1 + u**2/24, u = h c nu/(kB T), is the first
correction in the parabolic-barrier factor (u/2)/sin(u/2). At 1200 cm^-1 and
160 C it raises the rate by about two thirds; the full factor is larger.
nu: magnitude of the imaginary wavenumber; omega = 2 pi c nu.
kappa: thermal average of the quantum transmission over the classical one.
Scaled units: hbar = mass = omega = 1, so energies are in hbar*omega.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.special import expit


def reduced_frequency(wavenumber_cm, temperature):
    return const.h * const.c * 100 * wavenumber_cm / (const.k * temperature)


def wigner(u):
    return 1 + u**2 / 24


def parabolic(u):
    return (u / 2) / np.sin(u / 2)


def transmission(energy, potential, slope, half_length):
    """Integrate the Schroedinger equation from the transmitted side."""
    def local_wave(x):
        k = np.sqrt(2 * (energy - potential(x)))
        return k, -slope(x) / (2 * k**2)      # k and k'/(2k)

    k, g = local_wave(half_length)
    psi = 1 / np.sqrt(k)
    start = np.array([psi, (1j * k - g) * psi], dtype=complex)

    def rhs(x, y):
        return np.array([y[1], 2 * (potential(x) - energy) * y[0]])

    sol = solve_ivp(rhs, (half_length, -half_length), start,
                    method="DOP853", rtol=1e-9, atol=1e-11)
    assert sol.success
    psi, dpsi = sol.y[:, -1]
    k, g = local_wave(-half_length)
    incoming = (dpsi + (1j * k + g) * psi) / (2j * k)
    return 1 / (k * abs(incoming)**2)


def averaged_parabola(u):
    """Thermal average by quadrature of the parabolic transmission."""
    def integrand(e):
        return u * np.exp(-u * e) * expit(2 * np.pi * e)
    low = quad(integrand, -40 / (2 * np.pi - u), 0, limit=200)[0]
    high = quad(integrand, 0, 40 / u, limit=200)[0]
    return low + high


# Inputs
temperature = const.zero_Celsius + 160.0
wavenumber = 1200.0
barrier_ev = 0.80
friction_ratio = 0.2
u = reduced_frequency(wavenumber, temperature)
kappa_w = wigner(u)
kappa_p = parabolic(u)

# Parabolic transmission: wave equation against the closed form
parabola_rows = []
for e in (-0.5, 0.0, 0.4):
    numeric = transmission(e, lambda x: -x**2 / 2, lambda x: -x, 12.0)
    formula = 1 / (1 + np.exp(-2 * np.pi * e))
    # tolerance: the matching at finite distance is asymptotic
    assert abs(numeric / formula - 1) < 2e-3
    parabola_rows.append((e, numeric, formula))

# Thermal average against the closed form, and its small-u coefficient
kappa_quad = averaged_parabola(u)
assert abs(kappa_quad / kappa_p - 1) < 1e-6
small_u = 0.2
coefficient = (averaged_parabola(small_u) - 1) / small_u**2
assert abs(coefficient * 24 - 1) < 3e-3
s = sp.symbols("s")
series = sp.series((s / 2) / sp.sin(s / 2), s, 0, 6).removeO()
assert sp.simplify(series.coeff(s, 2) - sp.Rational(1, 24)) == 0
assert sp.simplify(series.coeff(s, 4) - sp.Rational(7, 5760)) == 0
next_term = float(series.coeff(s, 4)) * u**4

# Finite sech^2 barrier with the same curvature at its top
quantum_ev = const.h * const.c * 100 * wavenumber / const.e
v = barrier_ev / quantum_ev
width = np.sqrt(2 * v)


def sech_barrier(x):
    return v / np.cosh(x / width)**2


def sech_slope(x):
    return -2 * sech_barrier(x) * np.tanh(x / width) / width


def sech_formula(e):
    top = np.sinh(2 * np.pi * np.sqrt(v * e))**2
    return top / (top + np.cosh(np.pi / 2 * np.sqrt(16 * v**2 - 1))**2)


nodes, weights = np.polynomial.legendre.leggauss(48)
energies = v + 0.5 + 4.5 * nodes
probabilities = np.array([
    transmission(e, sech_barrier, sech_slope, 6 * width) for e in energies])
kappa_sech = 4.5 * np.sum(
    weights * u * probabilities * np.exp(-u * (energies - v)))
check = quad(lambda e: u * sech_formula(e) * np.exp(-u * (e - v)),
             0, v + 9, points=[v], limit=300)[0]
assert abs(kappa_sech / check - 1) < 2e-3
assert kappa_sech > kappa_w and kappa_p > kappa_w

# The claim itself
assert abs((kappa_w - 1) - 2 / 3) < 0.01

# Rate of the single step, barrier lowering and length scale
kt_ev = const.k * temperature / const.e
rate_classical = const.k * temperature / const.h * np.exp(-barrier_ev / kt_ev)
lowering_ev = kt_ev * np.log(kappa_w)
omega = 2 * np.pi * const.c * 100 * wavenumber
length_nm = 1e9 * np.sqrt(2 * barrier_ev * const.e / const.m_p) / omega
crossover = const.h * const.c * 100 * wavenumber / (2 * np.pi * const.k)

# Classical recrossing: growth rate at the barrier top with friction
growth = max(np.linalg.eigvals(
    np.array([[0.0, 1.0], [1.0, -friction_ratio]])).real)
recrossing = np.sqrt(1 + friction_ratio**2 / 4) - friction_ratio / 2
assert abs(growth - recrossing) < 1e-12


def cycle_flux(first, second):
    """Steady flux of an irreversible two-step cycle."""
    matrix = np.array([[-first, second], [1.0, 1.0]])
    occupation = np.linalg.solve(matrix, np.array([0.0, 1.0]))
    return first * occupation[0]


half_control = cycle_flux(kappa_w, 1.0) / cycle_flux(1.0, 1.0)
assert abs(half_control - 1 / (0.5 + 0.5 / kappa_w)) < 1e-12

print(f"temperature: {temperature:.2f} K")
print(f"assumed imaginary wavenumber: {wavenumber:.0f} cm^-1")
print(f"thermal energy kT/(hc): {wavenumber / u:.2f} cm^-1")
print(f"u = h c nu/(kT): {u:.4f} (no unit)")
print(f"u^2: {u**2:.3f} (no unit)")
print(f"Wigner term u^2/24: {kappa_w - 1:.4f} (no unit)")
print(f"Wigner factor: {kappa_w:.4f} (no unit)")
print(f"rate increase, Wigner: {100 * (kappa_w - 1):.1f} percent")
print(f"next series term 7u^4/5760: {next_term:.4f} (no unit)")
print(f"parabolic factor, formula: {kappa_p:.4f} (no unit)")
print(f"parabolic factor, quadrature: {kappa_quad:.4f} (no unit)")
print(f"small-u coefficient times 24: {24 * coefficient:.4f} (no unit)")
for e, numeric, formula in parabola_rows:
    print(f"parabola P at {e:+.1f} hbar*omega: wave equation "
          f"{numeric:.4f}, formula {formula:.4f}")
print(f"divergence temperature of parabola: {crossover:.1f} K")
print(f"assumed barrier: {barrier_ev:.2f} eV")
print(f"barrier over hbar*omega: {v:.3f} (no unit)")
print(f"barrier over kT: {barrier_ev / kt_ev:.2f} (no unit)")
print(f"sech^2 length a, proton mass: {length_nm:.4f} nm")
print(f"sech^2 barrier factor: {kappa_sech:.3f} (no unit)")
print(f"Wigner over sech^2 factor: {kappa_w / kappa_sech:.3f} (no unit)")
print(f"step rate without tunnelling: {rate_classical:.3e} s^-1")
print(f"step rate with Wigner factor: {rate_classical * kappa_w:.3e} s^-1")
print(f"equivalent barrier lowering, Wigner: {lowering_ev:.4f} eV")
for nu in (600.0, 1000.0, 1400.0):
    other = reduced_frequency(nu, temperature)
    print(f"at {nu:.0f} cm^-1, 160 C: Wigner {wigner(other):.3f}, "
          f"parabolic {parabolic(other):.3f}")
for celsius in (150.0, 170.0):
    other = reduced_frequency(wavenumber, const.zero_Celsius + celsius)
    print(f"at 1200 cm^-1, {celsius:.0f} C: Wigner {wigner(other):.3f}, "
          f"parabolic {parabolic(other):.3f}")
print(f"assumed friction over omega: {friction_ratio:.1f} (no unit)")
print(f"classical recrossing factor: {recrossing:.3f} (no unit)")
print(f"etch-rate factor, half control, Wigner: {half_control:.3f} (no unit)")
print("all tests passed")
```

Printed output:

```
temperature: 433.15 K
assumed imaginary wavenumber: 1200 cm^-1
thermal energy kT/(hc): 301.05 cm^-1
u = h c nu/(kT): 3.9860 (no unit)
u^2: 15.888 (no unit)
Wigner term u^2/24: 0.6620 (no unit)
Wigner factor: 1.6620 (no unit)
rate increase, Wigner: 66.2 percent
next series term 7u^4/5760: 0.3068 (no unit)
parabolic factor, formula: 2.1848 (no unit)
parabolic factor, quadrature: 2.1848 (no unit)
small-u coefficient times 24: 1.0012 (no unit)
parabola P at -0.5 hbar*omega: wave equation 0.0414, formula 0.0414
parabola P at +0.0 hbar*omega: wave equation 0.5000, formula 0.5000
parabola P at +0.4 hbar*omega: wave equation 0.9251, formula 0.9251
divergence temperature of parabola: 274.8 K
assumed barrier: 0.80 eV
barrier over hbar*omega: 5.377 (no unit)
barrier over kT: 21.43 (no unit)
sech^2 length a, proton mass: 0.0548 nm
sech^2 barrier factor: 2.120 (no unit)
Wigner over sech^2 factor: 0.784 (no unit)
step rate without tunnelling: 4.439e+03 s^-1
step rate with Wigner factor: 7.378e+03 s^-1
equivalent barrier lowering, Wigner: 0.0190 eV
at 600 cm^-1, 160 C: Wigner 1.166, parabolic 1.187
at 1000 cm^-1, 160 C: Wigner 1.460, parabolic 1.668
at 1400 cm^-1, 160 C: Wigner 1.901, parabolic 3.191
at 1200 cm^-1, 150 C: Wigner 1.694, parabolic 2.287
at 1200 cm^-1, 170 C: Wigner 1.632, parabolic 2.095
assumed friction over omega: 0.2 (no unit)
classical recrossing factor: 0.905 (no unit)
etch-rate factor, half control, Wigner: 1.249 (no unit)
all tests passed
```
